# Kennard–Stepanov Relation and Bose–Einstein Condensation of Photons in a Dye Cavity: verification in Python

```python
"""
Result under test: a dye whose two electronic manifolds are both thermal at the same T obeys
    E(w)/A(w) = exp(-(hbar w - dF)/kT)             (Kennard-Stepanov)
with A, E the absorption and stimulated-emission rates per photon and dF the
free-energy gap. For negligible cavity loss, dye-cavity rate equations then
give Bose-Einstein occupations, and a 2D harmonic trap with two polarizations saturates at
    N_c ~ (pi^2/3) (kT/(hbar Omega))^2             for kT >> hbar Omega.
Energies are in meV, rates in 1/ns, lengths in m unless a name says otherwise.
x = hbar Omega/kT; y = mode energy above the lowest mode, divided by kT.
"""
import numpy as np
from scipy import constants as C
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

temperature = 300.0
kT = C.k * temperature / C.e * 1e3
hbar = C.hbar / C.e * 1e3                 # meV s

# ---- 1. Kennard-Stepanov from diagonalized vibrational Hamiltonians ----
w_ground, w_excited, displacement = 20.0, 14.0, 2.0
q = np.linspace(-16, 16, 201)
dq = q[1] - q[0]
diff = np.arange(201)[:, None] - np.arange(201)[None, :]
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 * (-1.0)**diff / safe**2)
kinetic = kinetic * w_ground / (2 * dq**2)
e_g, u_g = np.linalg.eigh(kinetic + np.diag(0.5 * w_ground * q**2))
e_e, u_e = np.linalg.eigh(kinetic + np.diag(
    0.5 * w_excited**2 / w_ground * (q - displacement)**2))
franck_condon = (u_g.T @ u_e)**2
line = e_e[None, :] - e_g[:, None]
# free-energy gap from the closed-form oscillator partition functions
gap_free = kT * np.log(np.sinh(w_excited / (2 * kT))
                       / np.sinh(w_ground / (2 * kT)))
gap_00 = e_e[0] - e_g[0]


def boltzmann(energy, thermal_energy):
    p = np.exp(-(energy - energy[0]) / thermal_energy)
    return p / p.sum()


def largest_log_error(kT_excited):
    """Largest error of ln(E/A) over narrow frequency bins."""
    edges = np.arange(-150.0, 151.0, 1.0)
    absorbed = np.histogram(line, edges, weights=boltzmann(e_g, kT)[:, None]
                            * franck_condon)[0]
    emitted = np.histogram(line, edges, weights=boltzmann(e_e, kT_excited)
                           [None, :] * franck_condon)[0]
    centre = 0.5 * (edges[1:] + edges[:-1])
    use = (absorbed > 1e-6) & (emitted > 1e-6)
    assert use.sum() > 20
    log_ratio = np.log(emitted[use] / absorbed[use])
    return np.max(np.abs(log_ratio + (centre[use] - gap_free) / kT))


bin_limit = 0.5 / kT                      # half a bin width over kT
error_thermal = largest_log_error(kT)
error_hot = largest_log_error(1.5 * kT)
assert error_thermal < bin_limit + 1e-6
assert error_hot > 10 * bin_limit         # hot excited manifold breaks it
assert abs(gap_free - gap_00) > 1.0       # the gap is not the 0-0 line

# ---- 2. free-space mode density by counting plane waves in a box ----
i = np.arange(-40, 41)
radius2 = i[:, None, None]**2 + i[None, :, None]**2 + i[None, None, :]**2
counted = 2 * np.sum((radius2 >= 30**2) & (radius2 < 40**2))
density_integral = quad(lambda k: k**2 / np.pi**2,
                        2 * np.pi * 30, 2 * np.pi * 40)[0]
assert abs(counted / density_integral - 1) < 5e-3

# ---- 3. smooth dye spectra from a continuous vibrational bath ----
reorganization, bath_cutoff = 50.0, 20.0
node, weight = np.polynomial.legendre.leggauss(600)
w = 400.0 * (node + 1)
weight = 400.0 * weight
huang_rhys = reorganization / bath_cutoff * np.exp(-w / bath_cutoff) / w
dt = 5e-4
t = np.arange(0, 0.5, dt)                 # time times 1/hbar, in 1/meV
wt = t[:, None] * w[None, :]
g_real = (1 - np.cos(wt)) @ (weight * huang_rhys / np.tanh(w / (2 * kT)))
g_imag = np.sin(wt) @ (weight * huang_rhys)
t_weight = np.full(t.size, dt)
t_weight[0] *= 0.5


def spectrum(detuning, sign):
    """sign +1: absorption, -1: emission; detuning = hbar w - dF."""
    phase = np.outer(detuning, t) - sign * g_imag
    return 2 * np.cos(phase) @ (t_weight * np.exp(-g_real))


test_detuning = np.linspace(-200, 200, 81)
log_ratio = np.log(spectrum(test_detuning, -1) / spectrum(test_detuning, 1))
error_bath = np.max(np.abs(log_ratio + test_detuning / kT))
assert error_bath < 1e-6
fine = np.linspace(-300, 500, 1601)
profile = spectrum(fine, 1)
peak_detuning = fine[np.argmax(profile)]
upper_half = fine[profile > 0.5 * profile.max()]
line_width = upper_half[-1] - upper_half[0]

# ---- 4. trap frequency and number of states ----
index, longitudinal, cavity_energy, mirror_radius = 1.4, 7, 2100.0, 1.0
v = C.c / index
k0 = cavity_energy / (hbar * v)
length = longitudinal * np.pi / k0
Omega = v * np.sqrt(2 / (length * mirror_radius))
hOmega = hbar * Omega
x = hOmega / kT
one_pass = (np.array([[1, 0], [-2 / mirror_radius, 1]])
            @ np.array([[1, length], [0, 1]]))
ray_phase = abs(np.angle(np.linalg.eigvals(one_pass)[0]))
assert abs(ray_phase * v / length / Omega - 1) < 1e-5

top_energy = 0.3 * cavity_energy          # far outside the paraxial range
K = (cavity_energy + top_energy) / (hbar * v)
r_max = np.sqrt(length * mirror_radius * (1 - k0 / K))


def local_states(s):
    r = s * r_max
    kz = longitudinal * np.pi / (length - r**2 / mirror_radius)
    return 2 * 2 * np.pi * r * np.pi * (K**2 - kz**2) / (2 * np.pi)**2 * r_max


states = quad(local_states, 0, 1)[0]
assert abs(states / (top_energy / hOmega)**2 - 1) < 1e-7

# ---- 5. critical number: direct sum against the asymptotic law ----


def critical_sum(step):
    m = np.arange(1, int(60 / step))
    return np.sum(2 * (m + 1) / np.expm1(m * step))


def critical_series(step):
    return (np.pi**2 / (3 * step**2)
            + 2 * (np.euler_gamma - np.log(step)) / step - 1 / step + 7 / 12)


for step in (0.2, 0.05, x):
    assert abs(critical_sum(step) - critical_series(step)) < step / 50
leading = np.pi**2 / 3 / x**2
n_crit = critical_sum(x)
assert abs(n_crit / leading - 1) < 0.03

# ---- 6. steady states of the dye-cavity rate equations ----
lowest_detuning, reabsorption, loss = -120.0, 20.0, 0.2


def dye_rates(step):
    """Levels up to 12 kT; a, e = rates if all molecules were g or e."""
    m = np.arange(int(12 / step) + 1)
    detuning = lowest_detuning + m * step * kT
    scale = reabsorption / spectrum(np.array([lowest_detuning]), 1)[0]
    return (m * step, 2.0 * (m + 1), scale * spectrum(detuning, 1),
            scale * spectrum(detuning, -1))


def threshold_ratios(a, e, kappa):
    """N_e/N_g at which gain equals loss, for each mode."""
    net = e - kappa
    return np.where(net > 0, (kappa + a) / np.where(net > 0, net, 1), np.inf)


def occupations(ratio, a, e, kappa):
    f_e, f_g = ratio / (1 + ratio), 1 / (1 + ratio)
    return e * f_e / (kappa + a * f_g - e * f_e)


def steady_state(total, deg, a, e, kappa):
    limit = threshold_ratios(a, e, kappa).min()

    def excess(u):
        return deg @ occupations(-limit * np.expm1(-u), a, e, kappa) - total
    u = brentq(excess, 1e-6, 25, xtol=1e-13, rtol=1e-13)
    ratio = -limit * np.expm1(-u)
    return occupations(ratio, a, e, kappa), ratio


def loss_parameter(ratio, y, a, kappa):
    slope = np.max(np.diff(np.log(a)) / np.diff(y))
    r0 = kappa * (1 + ratio) / a[0]
    return slope * r0 / (1 + r0), slope, r0


def check_bose(n, ratio, y, a, kappa, tolerance):
    """Effective mode energies must lie between (1-eta) y and y."""
    eta = loss_parameter(ratio, y, a, kappa)[0]
    effective = np.log1p(1 / n) - np.log1p(1 / n[0])
    assert np.all(effective <= y + tolerance)
    assert np.all(effective >= (1 - eta) * y - tolerance)


# time integration from an empty cavity in a coarse trap
y_c, deg_c, a_c, e_c = dye_rates(0.2)
molecules, side_loss = 1e6, 0.25
pump = 1.05 * side_loss * threshold_ratios(a_c, e_c, loss).min()


def rate_equations(time, state):
    n, excited = state[:-1], state[-1]
    ground = molecules - excited
    net = (e_c * excited * (n + 1) - a_c * ground * n) / molecules
    return np.append(net - loss * n,
                     pump * ground - side_loss * excited - deg_c @ net)


run = solve_ivp(rate_equations, (0, 2000), np.zeros(y_c.size + 1),
                method="BDF", rtol=1e-8, atol=1e-8)
assert run.success
n_run, excited_run = run.y[:-1, -1], run.y[-1, -1]
total_run = deg_c @ n_run
n_ref, ratio_ref = steady_state(total_run, deg_c, a_c, e_c, loss)
assert np.allclose(n_run, n_ref, rtol=1e-3)
assert abs(excited_run / (molecules - excited_run) / ratio_ref - 1) < 1e-5
supply = pump * (molecules - excited_run) - side_loss * excited_run
assert abs(supply / (loss * total_run) - 1) < 1e-3
check_bose(n_run, ratio_ref, y_c, a_c, loss, 1e-5)
assert total_run > critical_sum(0.2) and n_run[0] > 20 * n_run[1]

# the worked trap
y, deg, a, e = dye_rates(x)
assert np.argmin(a) == 0
thresholds = threshold_ratios(a, e, loss)
assert np.argmin(thresholds) == 0
ratio_limit = thresholds[0]
eta, slope, r0 = loss_parameter(ratio_limit, y, a, loss)
saturated = deg[1:] @ occupations(ratio_limit, a[1:], e[1:], loss)
lower = np.sum(deg[1:] / np.expm1(y[1:]))
upper = np.sum(deg[1:] / np.expm1((1 - eta) * y[1:]))
assert lower < saturated < upper
table = []
for factor in (0.5, 1.0, 2.0):
    n, ratio = steady_state(factor * n_crit, deg, a, e, loss)
    check_bose(n, ratio, y, a, loss, 1e-7)
    mu_eff = -kT * np.log1p(1 / n[0])
    bose = 1 / np.expm1(y - mu_eff / kT)
    table.append((factor, deg[0] * n[0], deg[1:] @ n[1:], mu_eff,
                  ratio / (1 + ratio), np.max(np.abs(n / bose - 1))))
assert table[0][1] < 0.01 * table[0][2]
assert abs(table[2][2] / saturated - 1) < 0.02
assert table[2][1] > 0.4 * 2 * n_crit

# a lossy cavity: an excited mode reaches threshold first
bad_loss = 5 * reabsorption
bad_thresholds = threshold_ratios(a, e, bad_loss)
bad_level = int(np.argmin(bad_thresholds))
bad_eta = loss_parameter(bad_thresholds[bad_level], y, a, bad_loss)[0]
assert bad_eta > 1 and bad_level > 0

# ---- printed numbers ----
print(f"temperature = {temperature:.0f} K, kT = {kT:.3f} meV")
print("Two-oscillator dye test:")
print(f" vibrational quanta g, e = {w_ground:.0f}, {w_excited:.0f} meV")
print(f" displacement = {displacement:.1f} (dimensionless)")
print(f" free-energy gap minus 0-0 gap = {gap_free - gap_00:.3f} meV")
print(f" max error of ln(E/A), thermal = {error_thermal:.4f}")
print(f" half-bin limit of that error = {bin_limit:.4f}")
print(f" same error, excited manifold at 1.5 T = {error_hot:.3f}")
print("Continuous-bath dye:")
print(f" reorganization energy = {reorganization:.0f} meV")
print(f" bath cutoff = {bath_cutoff:.0f} meV")
print(f" max error of ln(E/A) within 200 meV = {error_bath:.1e}")
print(f" absorption peak minus dF = {peak_detuning:.1f} meV")
print(f" absorption full width at half maximum = {line_width:.1f} meV")
print("Cavity and trap:")
print(f" index = {index}, longitudinal number = {longitudinal}")
print(f" cavity energy = {cavity_energy:.0f} meV")
print(f" mirror radius = {mirror_radius:.1f} m")
print(f" mirror distance = {length * 1e6:.4f} micrometre")
print(f" hbar Omega = {hOmega:.5f} meV")
print(f" Omega/(2 pi) = {Omega / (2 * np.pi) * 1e-9:.3f} GHz")
print(f" kT/(hbar Omega) = {1 / x:.3f}")
print(f" longitudinal spacing / kT = {cavity_energy/longitudinal/kT:.2f}")
print("Critical photon number:")
print(f" leading law = {leading:.1f}")
print(f" direct level sum = {n_crit:.1f}")
print(f" sum / leading law = {n_crit / leading:.5f}")
print(f" saturation with cavity loss = {saturated:.1f}")
print(f" bounds on it = {lower:.1f} to {upper:.1f}")
print("Rates:")
print(f" lowest mode minus dF = {lowest_detuning:.0f} meV")
print(f" reabsorption at lowest mode = {reabsorption:.1f} per ns")
print(f" cavity loss = {loss:.1f} per ns")
print(f" hbar * peak absorption rate = {hbar * 1e9 * a.max():.3f} meV")
print(f" r0 = {r0:.5f}, slope s = {slope:.3f}, eta = {eta:.5f}")
for factor, low, high, mu_eff, fraction, deviation in table:
    print(f"Total = {factor:.1f} N_c (direct sum):")
    print(f" lowest level = {low:.1f}, excited levels = {high:.1f} photons")
    print(f" effective mu minus lowest mode = {mu_eff:.6f} meV")
    print(f" excited-molecule fraction = {fraction:.6f}")
    print(f" max relative deviation from Bose = {deviation:.5f}")
print("Time integration, coarse trap hbar Omega = 0.2 kT:")
print(f" total photons = {total_run:.2f}, N_c = {critical_sum(0.2):.2f}")
print(f" photons in lowest level = {deg_c[0] * n_run[0]:.2f}")
print(f"Lossy cavity, loss = {bad_loss:.0f} per ns:")
print(f" slope s r0/(1+r0) = {bad_eta:.3f}")
print(f" first level at threshold: m = {bad_level}")
print(f" its energy above lowest mode = {bad_level * hOmega:.2f} meV")
print("OK")
```

It prints:

```
temperature = 300 K, kT = 25.852 meV
Two-oscillator dye test:
 vibrational quanta g, e = 20, 14 meV
 displacement = 2.0 (dimensionless)
 free-energy gap minus 0-0 gap = -6.547 meV
 max error of ln(E/A), thermal = 0.0193
 half-bin limit of that error = 0.0193
 same error, excited manifold at 1.5 T = 3.456
Continuous-bath dye:
 reorganization energy = 50 meV
 bath cutoff = 20 meV
 max error of ln(E/A) within 200 meV = 5.9e-09
 absorption peak minus dF = 44.0 meV
 absorption full width at half maximum = 117.5 meV
Cavity and trap:
 index = 1.4, longitudinal number = 7
 cavity energy = 2100 meV
 mirror radius = 1.0 m
 mirror distance = 1.4760 micrometre
 hbar Omega = 0.16407 meV
 Omega/(2 pi) = 39.672 GHz
 kT/(hbar Omega) = 157.567
 longitudinal spacing / kT = 11.60
Critical photon number:
 leading law = 81678.4
 direct level sum = 83297.8
 sum / leading law = 1.01983
 saturation with cavity loss = 84357.0
 bounds on it = 83293.8 to 86053.2
Rates:
 lowest mode minus dF = -120 meV
 reabsorption at lowest mode = 20.0 per ns
 cavity loss = 0.2 per ns
 hbar * peak absorption rate = 3.791 meV
 r0 = 0.01010, slope s = 1.630, eta = 0.01629
Total = 0.5 N_c (direct sum):
 lowest level = 3.9, excited levels = 41645.0 photons
 effective mu minus lowest mode = -10.707528 meV
 excited-molecule fraction = 0.006394
 max relative deviation from Bose = 0.01058
Total = 1.0 N_c (direct sum):
 lowest level = 466.5, excited levels = 82831.3 photons
 effective mu minus lowest mode = -0.110599 meV
 excited-molecule fraction = 0.009603
 max relative deviation from Bose = 0.01536
Total = 2.0 N_c (direct sum):
 lowest level = 82248.8, excited levels = 84346.8 photons
 effective mu minus lowest mode = -0.000629 meV
 excited-molecule fraction = 0.009643
 max relative deviation from Bose = 0.01647
Time integration, coarse trap hbar Omega = 0.2 kT:
 total photons = 646.70, N_c = 99.69
 photons in lowest level = 546.61
Lossy cavity, loss = 100 per ns:
 slope s r0/(1+r0) = 1.370
 first level at threshold: m = 101
 its energy above lowest mode = 16.57 meV
OK
```
